\section*{Vibrational density of quartic soft modes in their lowest minima}

\section{The problem}

A glass network such as vitreous silica contains groups of atoms that can move together against an unusually weak restoring force. Model each such group as one degree of freedom with displacement $u$ and effective mass $M$. Its potential is expanded to fourth order in $u$, with a positive quartic coefficient $U_4$. The cubic term is removed by shifting the origin, and the constant is dropped.

Choose a length $a$ and an energy $W$ by
\begin{equation}
W=U_4a^4=\frac{\hbar^2}{2Ma^2},
\qquad\text{so that}\qquad a^6=\frac{\hbar^2}{2MU_4}.
\end{equation}
With $x=u/a$ the Hamiltonian of one mode becomes
\begin{equation}
\frac{H}{W}=-\frac{d^2}{dx^2}+V(x),\qquad V(x)=D_1x+D_2x^2+x^4 .
\label{H}
\end{equation}
The disorder of the glass enters through $D_1$ and $D_2$. The assumptions are these.
\begin{itemize}
\item The modes are independent of one another and of the sound waves, and they share one value of $W$.
\item The number of modes per atom in $dD_1\,dD_2$ is $P_0\,dD_1\,dD_2$, with $P_0$ constant around $D_1=D_2=0$.
\item Each mode sits in the lowest minimum of its potential and vibrates there harmonically. This is the quasi-harmonic approximation.
\end{itemize}
The aim is the number of vibrations per atom and per unit frequency, its range of validity, and its size for silica-like parameters.

\section{Frequency and coordinates}

\subsection*{(a) A minimum has curvature $k=V''$. What is its vibrational quantum in units of $W$?}

\textbf{Solution.} Let $y$ be the distance from the minimum. The harmonic part of the Hamiltonian is $-d^2/dy^2+cy^2$ with $c=k/2$. Try the ground state $\psi=e^{-\alpha y^2/2}$. Since $\psi''=(\alpha^2y^2-\alpha)\psi$,
\begin{equation}
-\psi''+cy^2\psi=\alpha\psi+(c-\alpha^2)y^2\psi .
\end{equation}
This is an eigenstate if $\alpha=\sqrt c$, and its energy is $\sqrt c$. The ground-state energy of an oscillator is half its quantum, so
\begin{equation}
\varepsilon\equiv\frac{h\nu}{W}=2\sqrt{c}=\sqrt{2k},\qquad k=\frac{\varepsilon^2}{2},\qquad dk=\varepsilon\,d\varepsilon .
\label{eps}
\end{equation}
The density $\psi^2=e^{-\sqrt c\,y^2}$ has variance $\sigma^2=1/(2\sqrt c)=1/\varepsilon$, which is needed in part (g).

\subsection*{(b) Replace $(D_1,D_2)$ by the position $x_0$ and curvature $k$ of a minimum. What is the density of minima in these variables?}

\textbf{Solution.} The conditions are
\begin{align}
V''(x_0)&=2D_2+12x_0^2=k, & D_2&=\tfrac{k}{2}-6x_0^2,\\
V'(x_0)&=D_1+2D_2x_0+4x_0^3=0, & D_1&=-kx_0+8x_0^3 .
\end{align}
In the second line $-2D_2x_0=-kx_0+12x_0^3$ was inserted. The Jacobian determinant is
\begin{equation}
\frac{\partial(D_1,D_2)}{\partial(x_0,k)}
=\begin{vmatrix}-k+24x_0^2&-x_0\\-12x_0&\tfrac12\end{vmatrix}
=-\frac k2+12x_0^2-12x_0^2=-\frac k2 .
\end{equation}
The number of minima per atom in $dx_0\,dk$ is therefore
\begin{equation}
P_0\,\frac k2\,dx_0\,dk .
\label{dens}
\end{equation}
The factor $k$ has a mechanical origin. At fixed $D_2$, a change $dD_1$ of the force moves the minimum by $dx_0=-dD_1/k$. A weak spring moves far, so a given interval of $x_0$ collects few values of the force. Soft minima are rare for this reason. A potential with two minima is counted twice in (\ref{dens}), once for each.

\section{Selecting the lowest minimum}

\subsection*{(c) Which pairs $(x_0,k)$ belong to lowest minima, and what share of these have a second minimum?}

\textbf{Solution.} Expand about $x_0$. The linear term vanishes, the cubic coefficient is $V'''(x_0)/6=4x_0$, and the quartic coefficient is 1:
\begin{align}
V(x_0+y)-V(x_0)&=\frac k2y^2+4x_0y^3+y^4 \label{expand}\\
&=y^2\left[(y+2x_0)^2+\frac k2-4x_0^2\right].\nonumber
\end{align}
The smallest value of the bracket is reached at $y=-2x_0$. No point lies below the chosen minimum if this value is not negative:
\begin{equation}
x_0^2\le\frac k8 .
\label{lowest}
\end{equation}
At equality the two wells are equally deep.

The stationary points follow from the derivative of (\ref{expand}), which is $y(k+12x_0y+4y^2)$. The bracket has two distinct real roots if $144x_0^2-16k>0$, that is, if $x_0^2>k/9$. Their product $k/4$ is positive, so they lie on the same side of $y=0$. The nearer root is the barrier top and the farther one the second minimum. Lowest minima with $k/9<x_0^2<k/8$ thus belong to double wells.

By (\ref{dens}) the minima are uniform in $x_0$ at fixed $k$, so the share of double wells is
\begin{equation}
\frac{\sqrt{k/8}-\sqrt{k/9}}{\sqrt{k/8}}=1-\sqrt{\tfrac89}=0.0572,
\end{equation}
whatever the value of $k$.

\subsection*{(d) Find the vibrational density. Over what region of coefficients must the distribution be uniform?}

\textbf{Solution.} Integrate (\ref{dens}) over the allowed interval, whose length is $2\sqrt{k/8}$:
\begin{equation}
P(k)=P_0\,\frac k2\,2\sqrt{\frac k8}=\frac{P_0k^{3/2}}{\sqrt8}.
\end{equation}
Now use $k^{3/2}=\varepsilon^3/\sqrt8$ and $dk=\varepsilon\,d\varepsilon$ from (\ref{eps}):
\begin{equation}
n(\varepsilon)=P(k)\frac{dk}{d\varepsilon}
=\frac{P_0}{\sqrt8}\,\frac{\varepsilon^3}{\sqrt8}\,\varepsilon
=\frac{P_0}{8}\,\varepsilon^4 .
\label{law}
\end{equation}
Per unit ordinary frequency, and per unit angular frequency $\omega=2\pi\nu$, this reads
\begin{equation}
g(\nu)=\frac{P_0}{8}\,\frac hW\left(\frac{h\nu}{W}\right)^4,
\qquad
g_\omega(\omega)=\frac{P_0}{8}\left(\frac{\hbar}{W}\right)^5\omega^4 .
\label{g}
\end{equation}
Of the four powers of frequency, two come from the Jacobian, one from the interval of $x_0$ that the selection leaves, and one from $dk/d\varepsilon$.

To find the region used, write $|x_0|=\varepsilon s/4$ with $0\le s\le1$, which is condition (\ref{lowest}). Then
\begin{equation}
|D_1|=|x_0|(k-8x_0^2)=\frac{\varepsilon^3}{8}s(1-s^2),
\qquad
D_2=\frac{\varepsilon^2}{8}(2-3s^2).
\label{window}
\end{equation}
The first expression is largest at $s=1/\sqrt3$. Modes of energy $\varepsilon$ therefore come from $|D_1|\le\varepsilon^3/(12\sqrt3)$ and $-\varepsilon^2/8\le D_2\le\varepsilon^2/4$. This window shrinks as $\varepsilon$ falls. A smooth, non-uniform distribution gives the same law at low $\varepsilon$, with $P_0$ its value at the origin, provided that this value is finite and not zero. Part (g) sets a lower limit on $\varepsilon$, so the law has a usable range only if the distribution is still nearly flat across the window at that limit.

The scaling also shows what happens otherwise. If the distribution behaves as $|D_2|^p$ near the origin, with $p>-1$, equation (\ref{window}) supplies an extra factor $\varepsilon^{2p}$, and the power becomes $4+2p$.

A numerical census tests the law without the change of variables. All stationary points were found for $800\times800$ coefficient pairs filling $0<D_1<12$, $-6<D_2<10$. The numbers of lowest minima below $\varepsilon=3,4,5,6$, divided by the integral of (\ref{law}) for positive $D_1$, are 0.9996, 1.0001, 0.9999 and 1.0000. The share of double wells is 0.0572.

\subsection*{(e) Suppose every minimum is kept, including the upper ones. How does the density behave at small $\varepsilon$?}

\textbf{Solution.} Condition (\ref{lowest}) no longer applies, and $x_0$ is limited by the edges of the coefficient distribution. Let these be $D_2>-D_c$ and $|D_1|<D_m$. For $k\to0$ the relations of part (b) become $D_2=-6x_0^2$ and $D_1=8x_0^3$, so $|x_0|<X$ with
\begin{equation}
X=\min\left[\sqrt{D_c/6},\;(D_m/8)^{1/3}\right].
\end{equation}
The interval of $x_0$ now has the fixed length $2X$, and
\begin{equation}
P_{\rm all}(k)=P_0Xk,\qquad
n_{\rm all}(\varepsilon)=P_0X\,\frac{\varepsilon^2}{2}\,\varepsilon=\frac{P_0X}{2}\,\varepsilon^3 .
\end{equation}
One power is lost. The added modes sit in upper wells that are about to disappear: their curvature vanishes while $x_0$ stays finite. The ratio is $n_{\rm all}/n=4X/\varepsilon$, so the selection rule decides the exponent of this harmonic count. The count cannot be carried to $\varepsilon\to0$ in a quantum system. For small $k$ the barrier beside such an upper well is $k^3/(864x_0^2)$, from the quadratic and cubic terms of (\ref{expand}). At fixed $x_0$ it falls as $\varepsilon^6$ and drops below the zero-point energy $\varepsilon/2$, so the softest upper wells hold no vibration.

In the census the cumulative number of all minima rises with an exponent of about 4.1 between $\varepsilon=1.5$ and 2.5, against 5.001 for the lowest minima between 3 and 6. The limiting value for all minima is 4. The excess is expected, because at finite $k$ the edge $D_c$ allows $x_0^2<(D_c+k/2)/6$, which widens with $k$.

Which rule applies to a real glass depends on its history. A mode held in a shallow upper well will leave it if the barrier can be crossed in the time available. The shallowest wells, which cause the third power, are the easiest to leave.

\section{Thermal consequences and quantum limits}

\subsection*{(f) What heat capacity do these modes give?}

\textbf{Solution.} One harmonic mode contributes $k_Bv^2e^v/(e^v-1)^2$, with $v=\varepsilon/t$ and $t=k_BT/W$. Inserting (\ref{law}) gives
\begin{equation}
C=\frac{k_BP_0}{8}\,t^5\int_0^\infty\frac{v^6e^v}{(e^v-1)^2}\,dv .
\end{equation}
Use $e^v/(e^v-1)^2=\sum_{m\ge1}m\,e^{-mv}$ and $\int_0^\infty v^6e^{-mv}dv=720/m^7$. The integral is $720\sum m^{-6}=720\,\pi^6/945$, and
\begin{equation}
C=\frac{2\pi^6}{21}\,k_BP_0\left(\frac{k_BT}{W}\right)^5,\qquad \frac{2\pi^6}{21}=91.56 .
\label{C}
\end{equation}
For large $v$ the integrand is close to $v^6e^{-v}$, which peaks at $v=6$. The heat capacity at temperature $T$ thus samples a broad range of modes around $h\nu=6k_BT$: the middle 80\% of the integral comes from $v$ between 3.8 and 10.5. Debye phonons give $C\propto T^3$, so the ratio of soft-mode to phonon heat capacity grows as $T^2$ while both laws hold.

\subsection*{(g) At what energy does the harmonic approximation fail within one well?}

\textbf{Solution.} Treat the cubic and quartic terms of (\ref{expand}) as perturbations. Write $y=\sigma q$ with $q=b+b^\dagger$ and $\sigma^2=1/\varepsilon$. The quartic term acts in first order. With $\langle n|q^4|n\rangle=6n^2+6n+3$, it changes the gap between the two lowest levels of this well by
\begin{equation}
\sigma^4(15-3)=\frac{12}{\varepsilon^2}.
\end{equation}
The cubic term $4x_0\sigma^3q^3$ acts in second order. The squared matrix elements of $q^3$ are 9 and 6 from level 0 to levels 1 and 3. From level 1 they are 9, 72 and 24 to levels 0, 2 and 4. In units of $16x_0^2\sigma^6/\varepsilon$ the shifts are
\begin{equation}
\Delta_0=-9-\tfrac63=-11,\qquad
\Delta_1=+9-72-\tfrac{24}{3}=-71 .
\end{equation}
Their difference is $-60$. With $x_0=\varepsilon s/4$ for the position, the gap $G$ obeys
\begin{equation}
\frac G\varepsilon=1+\frac{12}{\varepsilon^3}-\frac{960x_0^2}{\varepsilon^5}
=1+\frac{12-60s^2}{\varepsilon^3}.
\label{gap}
\end{equation}
The quartic term stiffens the mode and the asymmetry softens it. This is the gap within one well. If the two wells are nearly equally deep, the two lowest levels of the whole potential lie in different wells, and their separation is not given by (\ref{gap}). The correction is small if $\varepsilon^3$ is large compared with 48, its largest coefficient. The fourth-power law is therefore an intermediate law. It needs $\varepsilon$ well above $48^{1/3}=3.6$, and it does not describe the limit of zero frequency.

\subsection*{(h) What do the second wells add?}

\textbf{Solution.} Near $s=1$ the upper minimum lies close to $y=-2x_0$. By (\ref{expand}) its height above the lower one is
\begin{equation}
\Delta\simeq4x_0^2\left(\frac k2-4x_0^2\right)=\frac{\varepsilon^4}{16}s^2(1-s^2)\simeq\frac{\varepsilon^4}{8}(1-s).
\end{equation}
The number of modes is $P_0(\varepsilon^4/8)\,ds\,d\varepsilon=P_0\,d\Delta\,d\varepsilon$, so the energy differences of nearly equal wells are uniformly distributed. If tunnel splitting is neglected, each pair of wells acts as a two-level system. Extending the uniform distribution to all $\Delta$ then gives the estimate
\begin{equation}
C_2\simeq k_BP_0\,t\int d\varepsilon\int_0^\infty\frac{v^2e^v}{(e^v+1)^2}dv
=\frac{\pi^2}{6}k_BP_0\,t\,\varepsilon_{\max}.
\label{tls}
\end{equation}
Here $\varepsilon_{\max}$ marks the deepest wells that still exchange population during the measurement. For equal wells $D_2=-\varepsilon^2/8$, and the barrier is $D_2^2/4=\varepsilon^4/256$. If barriers above $30k_BT$ count as frozen, $\varepsilon_{\max}=(7680\,t)^{1/4}$. With this limit the estimate varies as $T^{5/4}$. It is about 1.7 times larger than the two-level sum with the true energy differences, because at a given $\varepsilon$ a second well exists only up to a finite $\Delta$. The quantum levels used in part (j) give a rise with an exponent of roughly 1.4 to 1.5 between 2 and 5 K for the parameters used there, once the harmonic share is subtracted. This is much slower than the fifth power, so the double wells gain weight on cooling through this range.

\section{Numbers for a silica-like glass}

\subsection*{(i) Take $W/k_B=4$ K, $P_0=10^{-6}$ per atom, a Debye temperature of 500 K and $M=100$ u. Evaluate the densities at 0.6 THz and the heat capacity at 5 K.}

\textbf{Solution.} The quantum at 0.6 THz is 2.48 meV, or 28.8 K, so $\varepsilon=28.8/4=7.20$. One THz corresponds to $h/W=12.0$ per THz in $\varepsilon$. Equation (\ref{g}) gives
\begin{equation}
g=\frac{10^{-6}}8\,(7.20)^4\,(12.0)=4.0\times10^{-3}\ \text{per THz per atom}.
\end{equation}
The Debye density $9\nu^2/\nu_D^3$, with $\nu_D=10.4$ THz, is $2.9\times10^{-3}$ in the same unit. The ratio grows as $\nu^2$, and the two densities are equal at 0.51 THz.

The mass sets the lengths: $a=0.025$ nm. The largest $|x_0|$ at this frequency is $\varepsilon a/4=0.044$ nm, and the zero-point amplitude is $a/\sqrt\varepsilon=0.009$ nm.

At 5 K, $t=1.25$ and $t^5=3.05$. Equation (\ref{C}) gives $C=2.8\times10^{-4}\,k_B$ per atom, or 116 $\mu$J/(g K) for SiO$_2$. The Debye phonons give $2.3\times10^{-4}\,k_B$, or 97 $\mu$J/(g K).

\subsection*{(j) How large are the neglected effects?}

\textbf{Solution.} Diagonalization of (\ref{H}) at $\varepsilon=7.20$ gives $G/\varepsilon=1.030$, 0.997 and 0.888 for $s=0$, 0.5 and 0.9. Equation (\ref{gap}) gives 1.032, 0.992 and 0.902. In these three wells the exact gap thus differs from the harmonic quantum by up to 11\% of that quantum.

The heat capacity of the whole ensemble was also computed from quantum levels. Upper wells with escape barriers above $30k_BT$ were treated as frozen, so that only the harmonic vibration in the lower well was counted, and tunnelling through those barriers was ignored. This makes the 2 K value below a low estimate: equal wells at the freezing limit there have a tunnel splitting of about $2\times10^{-3}\,W$, or 0.2 GHz, so some wells counted as frozen can still exchange population. At an attempt rate of 0.6 THz such a barrier holds for about 18 s. Relative to (\ref{C}), the result is 2.8 at 2 K, 1.1 at 5 K and 1.0 at 8 K. Two quadrature orders agree within 6\%.

Double wells supply about 1.8 of the 2.8 at 2 K, and about 0.1 of the 1.1 at 5 K. Equation (\ref{tls}), with the harmonic share 0.06 of part (c) added, gives 2.3 and 0.13. It is only an estimate of the size. For equal wells the barrier $\varepsilon^4/256$ lies below the zero-point level $\varepsilon/2$ if $\varepsilon<128^{1/3}=5.0$. Such wells are not two-level systems with a small splitting, yet they fill half or more of the range up to $\varepsilon_{\max}$, which is 7.9 at 2 K and 9.9 at 5 K. The quasi-harmonic law is therefore usable for the heat capacity at 5 K and fails at 2 K, for these parameters, this freezing rule and a distribution of coefficients that stays uniform over the whole thermal range. Moving the freezing limit to $25k_BT$ or $40k_BT$ changes the double-well part at 2 K from 1.8 to 1.7 or 2.0.

At high frequency the uniform distribution must end. For Gaussian distributions of $D_1$ and $D_2$ with standard deviation 100, a width chosen for illustration, the density is 0.988, 0.818 and 0.245 of the uniform law at 0.6, 1.0 and 1.5 THz. The same width lowers the harmonic heat capacity to 0.91 of (\ref{C}) at 5 K and to 0.62 at 8 K, so the ratios 1.1 and 1.0 found above apply to the uniform distribution only.

\subsection*{(k) How does the model stand beside real vitreous silica?}

\textbf{Solution.} A value of $W/k_B$ of a few kelvin and a Debye temperature near 500 K are rough typical figures. The moving mass, about that of one SiO$_4$ tetrahedron, is an assumption. At fixed $W$ it affects only the lengths, and real groups may contain more atoms. $P_0$ was chosen to make soft modes and phonons comparable near 5 K, so the size of $C$ is not a prediction. Measured $C/T^3$ of silica glass has a broad maximum near 10 K, whereas (\ref{C}) makes the soft-mode part of $C/T^3$ grow as $T^2$ without end. The law must therefore fail by then. The finite width of the distribution acts in the right direction. Interaction between modes and their mixing with sound waves are left out, and their size is not estimated here.

Real modes also differ in $W$. If $P_0$ does not depend on $W$, equation (\ref{g}) is averaged over $W^{-5}$. The fourth power survives if this average is finite. A small relative spread $\delta$ (standard deviation over mean) raises the density by about $15\delta^2$, from the second-order term of $(1+z)^{-5}$. For a spread of 10\% this term gives 15\%. The higher terms raise the total to between 16\% and 18\%, depending on the shape of the distribution, and they matter more for wider spreads. A narrow spread in $W$ thus changes the prefactor but not the exponent. A broad spread that reaches small $W$ can change both, because modes with small $W$ have large $\varepsilon$, where the distribution of coefficients is no longer uniform. The exponent also depends on the distribution of coefficients near the origin and on which minima are occupied, as parts (d) and (e) show. The remaining computed values are in the numerical output.

\section*{Computed values}
\begin{verbatim}
CENSUS OF MINIMA ON THE COEFFICIENT GRID
lowest minima below eps=3: grid count / law = 0.9996
lowest minima below eps=4: grid count / law = 1.0001
lowest minima below eps=5: grid count / law = 0.9999
lowest minima below eps=6: grid count / law = 1.0000
exponent of cumulative count, lowest minima: 5.001
exponent of cumulative count, all minima (eps 1.5-2.5): 4.07
double-well share: grid 0.0572, formula 0.0572
Gaussian-weighted count: grid / mapped integral = 1.0000
heat capacity: grid / law at kT/W=0.4: 0.9970
EXAMPLE INPUTS (rough or round)
W/kB = 4.0 K, P0 = 1.0e-06 per atom
Debye temperature = 500 K, moving mass = 100 u
EXAMPLE RESULTS
length unit a = 0.0246 nm
frequency = 0.60 THz, quantum = 2.481 meV
quantum / kB = 28.80 K, eps = 7.199
largest |x0| = 0.0443 nm
rms zero-point amplitude = 0.0092 nm
window: |D1| < 17.95, D2 from -6.48 to 12.96
soft-mode density = 4.028e-03 per THz per atom
Debye density     = 2.865e-03 per THz per atom
densities equal at 0.506 THz
heat-capacity coefficient 2 pi^6/21 = 91.561
T=2 K: soft C = 2.861e-06 kB/atom, Debye C = 1.496e-05 kB/atom
T=5 K: soft C = 2.794e-04 kB/atom, Debye C = 2.338e-04 kB/atom
T=8 K: soft C = 2.930e-03 kB/atom, Debye C = 9.576e-04 kB/atom
T=5 K: soft C = 116.0 uJ/(g K), Debye C = 97.1 uJ/(g K)
NEGLECTED EFFECTS
first gap / eps at s=0.0: exact 1.0303, series 1.0322
first gap / eps at s=0.5: exact 0.9970, series 0.9920
first gap / eps at s=0.9: exact 0.8882, series 0.9019
T=2 K: quantum C / quasi-harmonic C = 2.81 (single wells 1.03, double wells 1.78)
T=5 K: quantum C / quasi-harmonic C = 1.11 (single wells 0.99, double wells 0.13)
T=8 K: quantum C / quasi-harmonic C = 1.03 (single wells 0.96, double wells 0.07)
escape time at barrier 30 kT, attempt rate 0.6 THz: 18 s
Gaussian widths 100: density / uniform law at 0.6 THz = 0.988
Gaussian widths 100: density / uniform law at 1.0 THz = 0.818
Gaussian widths 100: density / uniform law at 1.5 THz = 0.245
\end{verbatim}
